# Oxidation Parameters from a Quadratic Fit, and Why Narrow Data Fail: a program that tests the result

```python
"""Oxide growth: x^2 + A x = B (t + tau), fitted as t = c0 + c1 x + c2 x^2.

Result under test: B = 1/c2, A = c1/c2, tau = -c0, with covariance
inv(X^T W X) for thickness errors carried into time by the local slope.
Over a narrow thickness range sd(B)/B = sigma (A+2 xm)/(sqrt(d) h^2).
x: thickness (nm), t: time (h), sigma: thickness error (nm), xm: mid-range,
h: half-width, u=(x-xm)/h, s2=sum(u^2), d=sum(u^4)-s2^2/N.
Model parameters are round values, roughly dry oxidation near 1000 C.
"""
import numpy as np
from scipy import constants, integrate, optimize, stats

A, B, TAU, SIGMA, N = 150.0, 12000.0, 0.4, 0.5, 9
TRUE_C = np.array([-TAU, A / B, 1 / B])
RANGES = {"narrow": (100.0, 20.0), "wide": (200.0, 150.0)}
rng = np.random.default_rng(12)


def thickness(t, a, b, tau):
    return 0.5 * (np.sqrt(a * a + 4 * b * (t + tau)) - a)


def time_for(x):
    return (x * x + A * x) / B - TAU


def fit(x, t, xm, h, passes=7):
    """Reweighted quadratic fit; leading axes of x are separate data sets."""
    u = (x - xm) / h
    design = np.stack([np.ones_like(u), u, u * u], axis=-1)
    weight = np.ones_like(u)
    for _ in range(passes):
        weighted = design * weight[..., None]
        normal = np.swapaxes(weighted, -1, -2) @ design
        right = np.sum(weighted * t[..., None], axis=-2)
        g = np.linalg.solve(normal, right[..., None])[..., 0]
        slope = (g[..., 1, None] + 2 * g[..., 2, None] * u) / h
        used_normal = normal
        weight = 1 / (slope * SIGMA) ** 2
    to_c = np.array([[1, -xm / h, (xm / h) ** 2],
                     [0, 1 / h, -2 * xm / h**2], [0, 0, 1 / h**2]])
    return g @ to_c.T, to_c @ np.linalg.inv(used_normal) @ to_c.T


def physical(c):
    return np.array([c[1] / c[2], 1 / c[2], -c[0]])


def jacobian(c):
    return np.array([[0, 1 / c[2], -c[1] / c[2] ** 2],
                     [0, 0, -1 / c[2] ** 2], [-1, 0, 0]])


def design_cov(xm, h):
    x = np.linspace(xm - h, xm + h, N)
    return fit(x, time_for(x), xm, h)[1]


def relative_sd_b(xm, h):
    return B * np.sqrt(design_cov(xm, h)[2, 2])


# Growth law against direct integration of the rate equation.
x_start = thickness(0.0, A, B, TAU)
end_time = time_for(350.0)
ode = integrate.solve_ivp(lambda t, x: B / (A + 2 * x), (0, end_time),
                          [x_start], rtol=1e-10, atol=1e-10)
assert abs(ode.y[0, -1] - 350) < 1e-5

print(f"Inputs: A={A:.0f} nm, B={B:.0f} nm^2/h, tau={TAU:.2f} h")
print(f"B = {B * 1e-6:.4f} um^2/h; thickness error = {SIGMA:.2f} nm; N={N}")
print(f"Effective initial thickness = {x_start:.2f} nm")
print("True c0,c1,c2 (h, h/nm, h/nm^2) =",
      " ".join(f"{v:.5e}" for v in TRUE_C))

covs, xs, sds = {}, {}, {}
for name, (xm, h) in RANGES.items():
    x = np.linspace(xm - h, xm + h, N)
    t = time_for(x)
    c, cov = fit(x, t, xm, h)
    assert np.allclose(c, TRUE_C, rtol=1e-8)
    jac = jacobian(TRUE_C)
    pcov = jac @ cov @ jac.T
    sd = np.sqrt(np.diag(pcov))
    covs[name], xs[name], sds[name] = cov, x, sd
    # Independent information matrix: differentiate explicit x(t;A,B,tau).
    p = np.array([A, B, TAU])
    derivative = np.empty((N, 3))
    for k in range(3):
        step = np.zeros(3)
        step[k] = 1e-5 * p[k]
        derivative[:, k] = (thickness(t, *(p + step))
                            - thickness(t, *(p - step))) / 2e-5
    direct = np.linalg.inv(derivative.T @ derivative) * SIGMA**2
    direct *= np.outer(p, p)
    assert np.max(np.abs((direct - pcov) / np.outer(sd, sd))) < 1e-4
    corr = pcov / np.outer(sd, sd)
    print(f"{name}: {x[0]:.0f}-{x[-1]:.0f} nm, t={t[0]:.3f}-{t[-1]:.3f} h")
    print(f"  sd A={sd[0]:.2f} nm, B={sd[1]:.1f} nm^2/h, tau={sd[2]:.4f} h")
    print(f"  relative sd A,B,tau = {100*sd[0]/A:.2f}, "
          f"{100*sd[1]/B:.2f}, {100*sd[2]/TAU:.2f} %")
    print(f"  corr AB,Atau,Btau = {corr[0,1]:.5f}, "
          f"{corr[0,2]:.5f}, {corr[1,2]:.5f}")
    # One synthetic experiment, with the printed rounded data.
    t_data = np.round(t, 4)
    x_data = np.round(x + rng.normal(0, SIGMA, N), 1)
    ce, cove = fit(x_data, t_data, xm, h)
    pe = physical(ce)
    je = jacobian(ce)
    sde = np.sqrt(np.diag(je @ cove @ je.T))
    residual = t_data - np.polynomial.polynomial.polyval(x_data, ce)
    chi2 = np.sum((residual / ((ce[1] + 2 * ce[2] * x_data) * SIGMA))**2)
    lo, hi = ce[2] + np.array([-1, 1]) * stats.norm.ppf(.975) * cove[2, 2]**.5
    print("  data t (h):", " ".join(f"{v:.4f}" for v in t_data))
    print("  data x (nm):", " ".join(f"{v:.1f}" for v in x_data))
    print("  fitted c0,c1,c2:", " ".join(f"{v:.5e}" for v in ce))
    print(f"  fit A={pe[0]:.2f}+/-{sde[0]:.2f} nm, "
          f"tau={pe[2]:.4f}+/-{sde[2]:.4f} h")
    print(f"  fit B={pe[1]:.1f}+/-{sde[1]:.1f} nm^2/h, chi2={chi2:.2f}")
    print(f"  95% c2 interval = {lo:.4e} to {hi:.4e} h/nm^2")
    if lo > 0:
        print(f"  95% B interval = {1/hi:.0f} to {1/lo:.0f} nm^2/h")
    else:
        print("  c2 interval reaches zero: B has no finite upper bound")

assert sds["narrow"][1] > 10 * sds["wide"][1]

# Repeated experiments test first-order covariance and nonlinear intervals.
samples = 40000
z95 = stats.norm.ppf(0.975)
for name, (xm, h) in RANGES.items():
    x = xs[name]
    noisy = x + rng.normal(0, SIGMA, (samples, N))
    c, cov = fit(noisy, np.broadcast_to(time_for(x), noisy.shape), xm, h)
    sd_c = np.sqrt(np.diag(covs[name]))
    ratio = c.std(axis=0) / sd_c
    bias = (c.mean(axis=0) - TRUE_C) / sd_c
    # Sampling error plus terms of second order in sigma/h set tolerances.
    assert np.max(np.abs(ratio - 1)) < 0.03
    assert np.max(np.abs(bias)) < 0.1
    print(f"{name} repeats: sd ratios =", " ".join(f"{v:.4f}" for v in ratio),
          f"; max bias={np.max(np.abs(bias)):.3f} sd")
    if name == "narrow":
        sd_hat = np.sqrt(cov[:, 2, 2])
        good = np.mean(np.abs(c[:, 2] - 1 / B) < z95 * sd_hat)
        plain = np.mean(np.abs(1 / c[:, 2] - B)
                        < z95 * sd_hat / c[:, 2]**2)
        negative = np.mean(c[:, 2] <= 0)
        rel = B * sd_c[2]
        expected_negative = stats.norm.cdf(-1 / rel)
        z = np.linspace(-8, 8, 160001)
        inside = np.abs(z * (1 + rel * z)) < z95
        expected_plain = np.sum(stats.norm.pdf(z) * inside) * (z[1] - z[0])
        assert abs(good - 0.95) < 0.01
        assert abs(plain - expected_plain) < 0.015
        # A small second-order shift is magnified in the far tail.
        assert 0.7 < negative / expected_negative < 1.4
        print(f"  coverage: c2 interval {good:.4f}, symmetric B {plain:.4f}")
        print(f"  c2<=0: observed {100*negative:.3f} %, "
              f"Gaussian {100*expected_negative:.3f} %")

# Narrow-range laws and their approach to the full weighted covariance.
u = np.linspace(-1, 1, N)
s2 = np.sum(u**2)
d = np.sum(u**4) - s2**2 / N
xm, h = RANGES["narrow"]


def leading_b(width):
    return SIGMA * (A + 2 * xm) / (np.sqrt(d) * width**2)


errors = [abs(relative_sd_b(xm, w) / leading_b(w) - 1) for w in (20., 10.)]
assert 3.5 < errors[0] / errors[1] < 4.5
small = 2.0
cov = design_cov(xm, small)
jac = jacobian(TRUE_C)
small_sd = np.sqrt(np.diag(jac @ cov @ jac.T))
lead = leading_b(small)
assert np.allclose(small_sd, [(A + 2*xm)*lead, B*lead, xm**2/B*lead],
                   rtol=0.01)
rate_vector = np.array([0, 1, 2 * xm])
local_slope = (A + 2 * xm) / B
rate_small = np.sqrt(rate_vector @ cov @ rate_vector) / local_slope
assert abs(rate_small / (SIGMA / (np.sqrt(s2) * small)) - 1) < 0.01
rho = cov[1, 2] / np.sqrt(cov[1, 1] * cov[2, 2])
assert abs((1 - rho**2) / (d * small**2 / (4*xm**2*s2)) - 1) < 0.01
cov = covs["narrow"]
rate_sd = np.sqrt(rate_vector @ cov @ rate_vector) / local_slope
rho = cov[1, 2] / np.sqrt(cov[1, 1] * cov[2, 2])
scale = np.array([1, xm, xm**2])
eigenvalues, vectors = np.linalg.eigh(cov * np.outer(scale, scale))
overlap = abs(vectors[:, -1] @ np.array([1, -2, 1]) / np.sqrt(6))
assert overlap > 0.99
print(f"s2={s2:.4f}, d={d:.6f}; leading sd(B)/B={100*leading_b(h):.2f} %")
print(f"Rate at {xm:.0f} nm={1/local_slope:.3f} nm/h, "
      f"relative sd={100*rate_sd:.3f} %")
print(f"Narrow corr(c1,c2)={rho:.6f}; weak-direction overlap={overlap:.6f}")
print("Scaled-coefficient principal sds (h):",
      " ".join(f"{v:.5f}" for v in np.sqrt(eigenvalues)))

target = 0.10
needed = optimize.brentq(lambda w: relative_sd_b(xm, w) - target, 5, 90)
repeats = int(np.ceil((relative_sd_b(xm, h) / target)**2))
print(f"For {100*target:.0f}% in B: half-width={needed:.2f} nm "
      f"or {repeats} narrow sets")

# Double B, then choose the other two coefficients to match the narrow data.
x = xs["narrow"]
t = time_for(x)
slope = (A + 2 * x) / B
line = np.column_stack([np.ones(N), x]) / slope[:, None]
changed_c2 = 1 / (2 * B)
c01 = np.linalg.lstsq(line, (t - changed_c2*x*x)/slope, rcond=None)[0]
alternative = np.array([*c01, changed_c2])
pa = physical(alternative)
dense_x = np.linspace(x[0], x[-1], 401)
mismatch = np.max(np.abs(thickness(time_for(dense_x), *pa) - dense_x))
far_time = alternative @ np.array([1, 350, 350**2])
assert mismatch < SIGMA
print(f"Alternative A={pa[0]:.2f} nm, B={pa[1]:.0f} nm^2/h, tau={pa[2]:.4f} h")
print(f"  max narrow mismatch={mismatch:.3f} nm; time to 350 nm: "
      f"{far_time:.3f} vs {end_time:.3f} h")

# Rough size of neglected temperature scatter, and the bias from an assumed
# initial excess rate chosen so that it alone accounts for tau from x = 0.
# That rate is far too fast for real dry oxidation near 1000 C, so the
# biases illustrate an extreme case, not the size of the real effect.
T0, DT, E_B, E_LINEAR, DECAY = 1273.0, 0.5, 1.2, 2.0, 7.0
kb = constants.k / constants.e


def growth_time(x, temperature):
    shift = (1 / temperature - 1 / T0) / kb
    return ((x*x - x_start**2) / B * np.exp(E_B * shift)
            + (x - x_start) * A / B * np.exp(E_LINEAR * shift))


def excess_time(start, amplitude):
    def saved(x):
        resistance = (A + 2*x) / B
        gain = amplitude * resistance * np.exp(-x / DECAY)
        return resistance * gain / (1 + gain)
    return integrate.quad(saved, start, start + 300, epsabs=1e-12,
                          limit=200)[0]


amplitude = optimize.brentq(lambda k: excess_time(0, k) - TAU, 10, 1e6)
print(f"Rough T={T0:.0f} K, scatter={DT:.1f} K; "
      f"energies B,B/A={E_B:.1f},{E_LINEAR:.1f} eV")
print(f"Initial excess rate={amplitude:.0f} nm/h, decay={DECAY:.1f} nm")
for name in RANGES:
    x = xs[name]
    slope = (A + 2*x) / B
    X = np.column_stack([np.ones(N), x, x*x])
    linear_map = covs[name] @ X.T / (slope * SIGMA)**2
    assert np.allclose(linear_map @ time_for(x), TRUE_C, rtol=1e-6)
    dtdt = -((x*x - x_start**2)/B*E_B
             + (x - x_start)*A/B*E_LINEAR) / (kb*T0**2)
    finite = (growth_time(x, T0 + .01) - growth_time(x, T0 - .01)) / .02
    assert np.allclose(dtdt, finite, rtol=1e-6)
    variance = (slope*SIGMA)**2 + (dtdt*DT)**2
    total = linear_map @ np.diag(variance) @ linear_map.T
    early = np.array([excess_time(v, amplitude) for v in x])
    shift = jacobian(TRUE_C) @ (linear_map @ early)
    print(f"{name}: sd(B)/B with T scatter={100*B*np.sqrt(total[2,2]):.2f} %")
    print("  initial-growth bias A,B,tau (sd):",
          " ".join(f"{v:.4f}" for v in shift / sds[name]))

# Gauge offset and gauge scale: refit exact, systematically shifted data.
x, (xm, h) = xs["wide"], RANGES["wide"]
offset, factor = 0.5, 1.01
po = physical(fit(x + offset, time_for(x), xm, h)[0])
ps = physical(fit(x * factor, time_for(x), xm, h)[0])
assert np.allclose(po, [A-2*offset, B, TAU+(A*offset-offset**2)/B], rtol=1e-7)
assert np.allclose(ps, [A*factor, B*factor**2, TAU], rtol=1e-7)
print(f"Gauge +{offset:.1f} nm: A shift={po[0]-A:.2f} nm, "
      f"tau shift={po[2]-TAU:.5f} h")
print(f"Gauge scale +{100*(factor-1):.1f}%: B shift={100*(ps[1]/B-1):.2f} %")
print("all tests passed")
```

Output:

```
Inputs: A=150 nm, B=12000 nm^2/h, tau=0.40 h
B = 0.0120 um^2/h; thickness error = 0.50 nm; N=9
Effective initial thickness = 27.10 nm
True c0,c1,c2 (h, h/nm, h/nm^2) = -4.00000e-01 1.25000e-02 8.33333e-05
narrow: 80-120 nm, t=1.133-2.300 h
  sd A=138.59 nm, B=4769.2 nm^2/h, tau=0.3230 h
  relative sd A,B,tau = 92.39, 39.74, 80.74 %
  corr AB,Atau,Btau = 0.99947, 0.99655, 0.99337
  data t (h): 1.1333 1.2646 1.4000 1.5396 1.6833 1.8313 1.9833 2.1396 2.3000
  data x (nm): 80.0 85.5 90.4 95.4 100.8 104.4 109.7 114.3 119.9
  fitted c0,c1,c2: -1.69079e-01 7.14669e-03 1.13222e-04
  fit A=63.12+/-78.22 nm, tau=0.1691+/-0.3284 h
  fit B=8832.2+/-2645.3 nm^2/h, chi2=5.23
  95% c2 interval = 4.6758e-05 to 1.7969e-04 h/nm^2
  95% B interval = 5565 to 21387 nm^2/h
wide: 50-350 nm, t=0.433-14.183 h
  sd A=5.09 nm, B=122.1 nm^2/h, tau=0.0204 h
  relative sd A,B,tau = 3.39, 1.02, 5.10 %
  corr AB,Atau,Btau = 0.98548, 0.90704, 0.84335
  data t (h): 0.4333 1.3318 2.4646 3.8318 5.4333 7.2693 9.3396 11.6443 14.1833
  data x (nm): 50.5 87.5 125.2 161.5 200.1 237.0 275.9 312.9 350.5
  fitted c0,c1,c2: -4.35802e-01 1.30710e-02 8.15892e-05
  fit A=160.21+/-5.34 nm, tau=0.4358+/-0.0208 h
  fit B=12256.5+/-127.7 nm^2/h, chi2=6.37
  95% c2 interval = 7.9923e-05 to 8.3255e-05 h/nm^2
  95% B interval = 12011 to 12512 nm^2/h
narrow repeats: sd ratios = 1.0028 1.0028 1.0026 ; max bias=0.013 sd
  coverage: c2 interval 0.9474, symmetric B 0.9024
  c2<=0: observed 0.552 %, Gaussian 0.593 %
wide repeats: sd ratios = 0.9982 1.0014 1.0025 ; max bias=0.014 sd
s2=3.7500, d=1.203125; leading sd(B)/B=39.89 %
Rate at 100 nm=34.286 nm/h, relative sd=1.297 %
Narrow corr(c1,c2)=-0.998376; weak-direction overlap=0.999966
Scaled-coefficient principal sds (h): 0.00280 0.02662 0.80437
For 10% in B: half-width=39.66 nm or 16 narrow sets
Alternative A=498.53 nm, B=24000 nm^2/h, tau=0.8036 h
  max narrow mismatch=0.357 nm; time to 350 nm: 11.571 vs 14.183 h
Rough T=1273 K, scatter=0.5 K; energies B,B/A=1.2,2.0 eV
Initial excess rate=2467 nm/h, decay=7.0 nm
narrow: sd(B)/B with T scatter=48.09 %
  initial-growth bias A,B,tau (sd): -0.0050 -0.0047 -0.0057
wide: sd(B)/B with T scatter=1.77 %
  initial-growth bias A,B,tau (sd): -0.3374 -0.2853 -0.4975
Gauge +0.5 nm: A shift=-1.00 nm, tau shift=0.00623 h
Gauge scale +1.0%: B shift=2.01 %
all tests passed
```
